# From hazard rate to reliability: a gate oxide with a staged mission

Let $T\ge 0$ be the time to failure of a part that is not repaired. Its density $f(t)$ is piecewise continuous, with finitely many jumps in any finite interval and finite limits at each jump. At a jump, $f$ takes its right-hand value. The reliability function is the probability of surviving beyond $t$,

$$R(t)=P(T>t)=\int_t^\infty f(t')\,dt',\qquad R(0)=1,$$

and the hazard rate is $h(t)=f(t)/R(t)$. Unless a problem says otherwise, $R(t)>0$ at every finite $t$.

At each line marked **Predict**, cover what follows and commit to an answer before reading on.

## Problem 1: From the hazard to the reliability

(a) Show what $h$ means for a part that is still working.
(b) Express $R$ through $h$.
(c) Decide which functions $h$ can be hazard rates under the stated premises.

### Solution

**(a)** For a short time $\delta>0$, the definition of conditional probability gives

$$P(T\le t+\delta\mid T>t)=\frac{1}{R(t)}\int_t^{t+\delta}f(t')\,dt'=h(t)\,\delta+o(\delta).$$

So $h$ is the failure probability per unit time among survivors, while $f$ is the failure probability per unit time in the original population. Both have the dimension of an inverse time.

**(b)** Away from the jumps, $R'=-f$.

**Predict:** which function of $R$ has a derivative that contains $h$ alone?

It is the logarithm:

$$\frac{d}{dt}\ln R(t)=\frac{R'(t)}{R(t)}=-h(t).$$

Integrate this over each interval between jumps. Since $\ln R$ is continuous, the contributions join without extra terms. With $\ln R(0)=0$,

$$R(t)=e^{-H(t)},\qquad H(t)=\int_0^t h(t')\,dt'.$$

The function $H$ is the cumulative hazard. A jump in $h$ produces a kink in $R$, not a jump.

**(c)** Since $f\ge0$, the hazard satisfies $h\ge0$. Since $R(t)\to0$ at late times, $H(t)\to\infty$. Conversely, take any piecewise continuous $h\ge0$ whose integral diverges. Then $e^{-H}$ falls from 1 to 0 without ever rising, and $f=h\,e^{-H}$ is its density. These two conditions are therefore necessary and sufficient.

**Trial case.** Take $h(t)=bt$ with $b>0$. Then $H=bt^2/2$ and $R=e^{-bt^2/2}$. This case will test the next two results.

## Problem 2: The mean time to failure

The mean time to failure is $\mathrm{MTTF}=\int_0^\infty t\,f(t)\,dt$. Write it as an integral over $R$, and evaluate it for $h=bt$.

### Solution

Replace the factor $t$ by $\int_0^t du$:

$$\mathrm{MTTF}=\int_0^\infty\!\left(\int_0^t du\right)f(t)\,dt.$$

**Predict:** if the order of integration is exchanged, what does the inner integral become?

The region is $0<u<t$. At fixed $u$, the variable $t$ runs from $u$ to infinity, so the inner integral is $R(u)$. The integrand is nonnegative, and Tonelli's theorem permits the exchange:

$$\mathrm{MTTF}=\int_0^\infty R(u)\,du.$$

Both sides may be infinite, and then they are infinite together.

For the trial case, the Gaussian integral gives

$$\mathrm{MTTF}=\int_0^\infty e^{-bu^2/2}\,du=\sqrt{\frac{\pi}{2b}}.$$

**Predict:** does half of the population survive to the MTTF?

Insert this time into $R$. The exponent is $-\pi/4$, so the surviving fraction is 0.456. The mean and the median differ here.

## Problem 3: The mean residual life

Assume a finite MTTF. A part has reached age $t$. Find its mean remaining life $m(t)=E[T-t\mid T>t]$, and find how $m$ changes with age.

### Solution

The probability that the part survives a further time $s$ is

$$P(T>t+s\mid T>t)=\frac{R(t+s)}{R(t)}=\exp\!\left(-\int_t^{t+s}h(t')\,dt'\right).$$

This is the reliability function of a new random variable, the remaining life.

**Predict:** which earlier result now gives the mean without new work?

Problem 2 applies to the remaining life. Integrate over $s$ and set $t'=t+s$:

$$m(t)=\frac{1}{R(t)}\int_t^\infty R(t')\,dt',\qquad m(0)=\mathrm{MTTF}.$$

To find the change with age, write $G(t)=\int_t^\infty R\,dt'$, so that $G'=-R$ and $m=G/R$. Where $h$ is continuous,

$$m'=\frac{G'}{R}-\frac{G\,R'}{R^2}=-1+\frac{G}{R}\,\frac{f}{R}=h\,m-1.$$

The term $-1$ is the life used up as time passes. The term $h\,m$ comes from conditioning on survival: parts that fail leave the group over which the mean is taken. Hence $m$ rises where $h\,m>1$ and falls where $h\,m<1$.

**Predict:** for $h=bt$, does $m$ rise or fall with age?

For a fixed further time $s$, the integral of $h$ from $t$ to $t+s$ grows with $t$. The conditional survival therefore drops at every $s>0$, and so does its integral $m$. Explicitly,

$$m(t)=\sqrt{\frac{\pi}{2b}}\;e^{bt^2/2}\,\operatorname{erfc}\!\left(t\sqrt{b/2}\right),$$

where $\operatorname{erfc}$ is the complementary error function.

## Problem 4: Constant hazard and the absence of memory

(a) Find $R$, MTTF and $m$ for $h=\lambda>0$.
(b) A lifetime is memoryless if $R(s+t)=R(s)\,R(t)$ for all $s,t\ge0$. Find every memoryless lifetime for which $R$ is continuous on $[0,\infty)$ and $R(0)=1$.
(c) Show that a constant mean residual life also forces a constant hazard.

### Solution

**(a)** Here $H=\lambda t$, so

$$R(t)=e^{-\lambda t},\qquad \mathrm{MTTF}=\frac1\lambda,\qquad m(t)=e^{\lambda t}\int_t^\infty e^{-\lambda t'}dt'=\frac1\lambda.$$

A fraction 0.368 survives to the MTTF. Since $e^{-\lambda(s+t)}=e^{-\lambda s}e^{-\lambda t}$, this law is memoryless.

**(b)** First exclude zeros of $R$; positivity is not assumed in this part. If $R(a)=0$ for some $a>0$, then $R(a/2)^2=R(a)=0$. Repeated halving gives $R(a/2^k)=0$ for every positive integer $k$. Continuity then gives $R(0)=0$, which contradicts $R(0)=1$. So $R>0$, and $g=-\ln R$ exists.

**Predict:** what does the product rule for $R$ say about $g$?

It becomes additive: $g(s+t)=g(s)+g(t)$. For positive integers $p$ and $q$, adding $q$ equal pieces gives

$$q\,g(p/q)=g(p)=p\,g(1),$$

so $g(p/q)=(p/q)\,g(1)$. Positive rational numbers come arbitrarily close to any $t\ge0$, and $g$ is continuous. Hence $g(t)=\lambda t$ with $\lambda=g(1)$. Since $R\to0$ at late times, $\lambda>0$. The exponential law is therefore the only memoryless lifetime with a continuous distribution on $[0,\infty)$.

**(c)** Solve the result of Problem 3 for the hazard: $h=(1+m')/m$. If $m$ is constant, then $h=1/m$ is constant as well.

## Problem 5: The first failure among several oxides

A block contains $n$ gate oxides with the same reliability function $R$ and independent lifetimes. The block fails when its first oxide fails. Find its hazard rate.

### Solution

The block works at time $t$ if all $n$ oxides work. Independence gives $R_n(t)=R(t)^n=e^{-nH(t)}$.

**Predict:** is the block hazard $h^n$, $nh$ or $h/n$?

Differentiate the logarithm:

$$h_n(t)=-\frac{d}{dt}\ln R_n(t)=n\,h(t).$$

Hazards add. If $h$ is constant, the MTTF is divided by $n$. Problem 7 tests whether this division survives a hazard that changes with time.

## Problem 6: A hazard that is constant in stages

A mission has three stages. Stage 1 lasts $d_1$ with hazard $\lambda_1$, stage 2 lasts $d_2$ with hazard $\lambda_2$, and stage 3 continues without end with hazard $\lambda_3$. All three hazards are positive. Find $R(t)$ and the mean residual life at the start of each stage.

### Solution

The cumulative hazard is the area under a staircase. With $t_2=d_1+d_2$,

$$H(t)=\begin{cases}\lambda_1t, & 0\le t\le d_1\\ \lambda_1d_1+\lambda_2(t-d_1), & d_1\le t\le t_2\\ \lambda_1d_1+\lambda_2d_2+\lambda_3(t-t_2), & t\ge t_2\end{cases}$$

and $R=e^{-H}$.

Let $m_i$ be the mean residual life at the start of stage $i$.

**Predict:** at which end of the mission should the calculation of the $m_i$ begin?

It begins at the last stage. From there on the hazard is constant, so $m_3=1/\lambda_3$. For an earlier stage, split the integral over the conditional survival at the end of that stage. A part reaches this end with probability $e^{-\lambda_id_i}$ and then has the mean life $m_{i+1}$ before it:

$$m_i=\int_0^{d_i}e^{-\lambda_is}\,ds+e^{-\lambda_id_i}m_{i+1}=\frac{1-e^{-\lambda_id_i}}{\lambda_i}+e^{-\lambda_id_i}\,m_{i+1}.$$

The same step works from inside the stage. If a time $r$ of stage $i$ remains, replace $d_i$ by $r$ and collect terms:

$$m=\frac1{\lambda_i}+\left(m_{i+1}-\frac1{\lambda_i}\right)e^{-\lambda_ir}.$$

As time passes, $r$ shrinks and the exponential grows. So $m$ rises during stage $i$ if $m_{i+1}>1/\lambda_i$, and falls if $m_{i+1}<1/\lambda_i$.

## Problem 7: Gate oxides of SiC MOSFETs over a mission

A model power block contains 50 SiC MOSFETs. Their gate oxides have independent, identically distributed lifetimes, and the first oxide failure ends the life of the block. Each stage has a fixed gate bias and temperature. The model gives each stage its own constant hazard, which does not depend on earlier stress. The hazards per oxide in the table are assumed parameters. Times are in years and hazards are per year.

| Stage | Duration | Assumed hazard of one oxide | Hazard of the block |
|---|---|---|---|
| 1, severe | 2 | 0.0008 | 0.0400 |
| 2, mild | 10 | 0.0001 | 0.00500 |
| 3, moderate | open | 0.0004 | 0.0200 |

The mission ends at 20 years, but the block stays in stage 3 afterwards until it fails.

(a) Find the reliability at the end of the mission.
(b) Find the MTTF and follow the mean residual life.
(c) Test the block for memory.
(d) Compare the MTTF of the block with that of one oxide.
(e) Exchange stages 1 and 2.
(f) Replace the staircase by its average over the mission.

### Solution

**(a)** The cumulative hazard of one oxide at the end of the mission is 0.00580, so its reliability is 0.9942. For the block, the cumulative hazard is 0.290 and the reliability is 0.748.

**(b)** **Predict:** after surviving the severe stage, does the block have a longer or a shorter mean life ahead than when it was new?

Work backwards with block hazards. At the start of stage 3, $m_3$ is 50.0 years. The recursion then gives 57.3 years for $m_2$ and 54.8 years for $m_1$, which is the MTTF.

The mean life ahead increases during stage 1, although time has been used up. The criterion of Problem 6 explains this: $m_2$ exceeds $1/\lambda_1$, which is 25.0 years. During stage 2 the mean life ahead decreases, because $m_3$ lies below $1/\lambda_2$, which is 200 years. In stage 3 it stays constant.

**(c)** Compare the probability of surviving the next 5 years from three starting points:

- from new: 0.909
- from the start of stage 2: 0.975
- from any age in stage 3: 0.905

The first two differ, so the lifetime as a whole is not memoryless. Within stage 3 the hazard ahead is constant, and the age already reached has no influence.

**(d)** **Predict:** is the MTTF of the block equal to the MTTF of one oxide divided by 50?

The same recursion with the hazards of one oxide gives an MTTF of 2505 years. Division by 50 gives 50.1 years, less than the 54.8 years of the block. The division would hold if the stage durations shrank by the same factor as the hazards grew. Here the durations stay fixed, so the simple rule for constant hazard fails.

**(e)** **Predict:** if the mild stage comes first, which changes: the reliability at the end of the mission, the MTTF, or both?

The end of the mission lies in stage 3. By then both orders have collected the same area $\lambda_1d_1+\lambda_2d_2$ from the first two stages, so the reliability there is unchanged.

Before $t_2$ the orders differ. At time $t$, the severe-first order has spent $\min(t,d_1)$ under the severe hazard, while the mild-first order has spent $\max(0,t-d_2)$. For $0<t<t_2$ the first time is longer. The mild-first order therefore has the smaller $H$ and the larger $R$ throughout this interval, and the larger MTTF. Its value is 55.5 years.

**(f)** The average block hazard over the mission is $\bar\lambda=H_n/t_{\rm m}$, where $H_n$ is the cumulative block hazard at the mission end $t_{\rm m}$. Its value is 0.0145 per year. A constant hazard of this size reproduces the block reliability at $t_{\rm m}$ by construction.

**Predict:** does it also reproduce the MTTF?

It gives $1/\bar\lambda$, which is 69.0 years instead of 54.8 years. The MTTF integral extends beyond the mission. In the staged model, the part after $t_{\rm m}$ is $R_n(t_{\rm m})/\lambda_3$, or 37.4 years, more than half of the total. The averaged model puts $R_n(t_{\rm m})/\bar\lambda$ there, or 51.6 years, because $\bar\lambda$ is smaller than $\lambda_3$.

The reliability at the end of the mission thus depends on the hazard up to that time, whereas the MTTF also depends on the hazard assumed afterwards.